# Scattering Poles of a Two-Lead Chain from a Quadratic Eigenvalue Problem

## The result

A finite region of $N$ sites has a Hermitian matrix $H$. Two identical semi-infinite chains, with site energy $e_0$, hopping $-t$ ($t>0$) and spacing $a$, are attached to it. The first site of lead $\alpha$ couples to the region through the column $w_\alpha$ of an $N\times2$ matrix $W$. With the Bloch factor $\lambda=e^{ika}$, the lead energy is

$$E=e_0-t(\lambda+\lambda^{-1}).\tag{1}$$

A state with only outgoing waves in the leads exists at $\lambda$ if and only if

$$P(\lambda)\psi=(A\lambda^2+B\lambda+1)\psi=0,\qquad A=1-\frac{WW^\dagger}{t^2},\quad B=\frac{H-e_0}{t}\tag{2}$$

has a solution $\psi\neq0$. In terms of $\mu=1/\lambda$ this is a standard eigenvalue problem of size $2N$:

$$\begin{pmatrix}0&1\\-A&-B\end{pmatrix}\begin{pmatrix}\psi\\ \mu\psi\end{pmatrix}=\mu\begin{pmatrix}\psi\\ \mu\psi\end{pmatrix}.\tag{3}$$

One dense diagonalization gives every outgoing state, with no starting guess. Eigenvalues $\mu=0$ correspond to $\lambda=\infty$ and are discarded. A simple eigenvalue with $\lambda\neq\pm1$ is a pole of the scattering matrix $S$ if and only if $W^\dagger\psi\neq0$.

## Derivation

Number the sites of each lead $j=1,2,\dots$ away from the region. An outgoing solution is $\psi_{\alpha,j}=c_\alpha\lambda^j$. For $j\ge2$ the lead equation is satisfied by (1). On the first site it reads

$$Ec_\alpha\lambda=e_0c_\alpha\lambda-tc_\alpha\lambda^2+w_\alpha^\dagger\psi .$$

By (1), the left side is $e_0c_\alpha\lambda-tc_\alpha\lambda^2-tc_\alpha$. Hence $c_\alpha=-w_\alpha^\dagger\psi/t$. In the region,

$$(E-H)\psi=\sum_\alpha w_\alpha c_\alpha\lambda=-\frac{\lambda}{t}WW^\dagger\psi .$$

The leads therefore act as a self-energy $\Sigma=-(\lambda/t)WW^\dagger$. Insert (1) and multiply $(E-H-\Sigma)\psi=0$ by $-\lambda/t$:

$$\left[\lambda^2+1+\lambda\frac{H-e_0}{t}-\lambda^2\frac{WW^\dagger}{t^2}\right]\psi=0,$$

which is (2). Since $P(0)=1$, no solution has $\lambda=0$, so the multiplication has added no root. Division by $\lambda^2$ gives

$$Q(\mu)\psi=(\mu^2+\mu B+A)\psi=0 .$$

The first row of (3) is an identity and the second is this equation. The leading coefficient of $Q$ is the unit matrix, so (3) needs no inverse of $A$, which is singular for a perfectly coupled chain end.

Identical leads are essential to this form. If the band centres or hoppings differ, one energy belongs to two different Bloch factors, and (2) no longer contains a single $\lambda$.

A single site of energy $e_0+v$, coupled to both leads by $-t$, can be solved by hand. Here $WW^\dagger=2t^2$, so $A=-1$ and

$$\mu^2+\frac{v}{t}\mu-1=0 .$$

Thus $\mu-1/\mu=-v/t$, and $(\mu+1/\mu)^2=(\mu-1/\mu)^2+4$ gives $E-e_0=\pm\sqrt{v^2+4t^2}$. For $v=t$ the roots are $\lambda=-0.618$, with $E-e_0=2.236\,t$, and $\lambda=1.618$, with $E-e_0=-2.236\,t$. The first state decays into the leads and is bound; the second grows.

## What each root means

Both $H$ and $WW^\dagger$ are Hermitian, so $P(\lambda)^\dagger=P(\lambda^*)$ and $\det P(\lambda^*)=[\det P(\lambda)]^*$. The roots are real or come in conjugate pairs. The imaginary part of (1) is

$$\operatorname{Im}E=-t\,\operatorname{Im}\lambda\left(1-\frac1{|\lambda|^2}\right).\tag{4}$$

If $|\lambda|<1$, the state is normalizable and the Hermitian Hamiltonian of the whole system requires real $E$. Equation (4) then makes $\lambda$ real: this is a bound state outside the band. A real root with $|\lambda|>1$ and $W^\dagger\psi\ne0$ is an antibound state. A complex root must have $|\lambda|\ge1$. If $|\lambda|>1$ and $\operatorname{Im}\lambda>0$, then $\operatorname{Im}E<0$: this is a decaying resonance, with width $\Gamma=-2\operatorname{Im}E$ and lifetime $\hbar/\Gamma$. The conjugate root gives a growing solution. For real $H$ and $W$ this is the time-reversed state; for complex matrices, time reversal also replaces $H$ and $W$ by their complex conjugates.

For nonreal $|\lambda|=1$, $E$ is real. The imaginary part of $\psi^\dagger(E-H-\Sigma)\psi=0$ is $(\operatorname{Im}\lambda/t)\|W^\dagger\psi\|^2=0$, so the state is decoupled from the leads. More generally, $W^\dagger\psi=0$ reduces (2) to $H\psi=E\psi$, and both roots $\lambda$ and $1/\lambda$ of (1) appear.

To see which roots enter $S$, send a wave in through lead $\beta$:

$$\psi_{\alpha,j}=\delta_{\alpha\beta}\lambda^{-j}+S_{\alpha\beta}\lambda^j .$$

The first lead site now requires $-t(\delta_{\alpha\beta}+S_{\alpha\beta})=w_\alpha^\dagger\psi$. Substituting $S_{\alpha\beta}=-\delta_{\alpha\beta}-w_\alpha^\dagger\psi/t$ in the region equation gives

$$(E-H-\Sigma)\psi=w_\beta(\lambda^{-1}-\lambda).$$

Because $E-H-\Sigma=-(t/\lambda)P$, we have $\psi=-(1-\lambda^2)P^{-1}w_\beta/t$, and

$$S=-1+\frac{1-\lambda^2}{t^2}W^\dagger P^{-1}W.\tag{5}$$

Near a simple root $\lambda_n$,

$$P^{-1}\simeq\frac{\psi y^\dagger}{(\lambda-\lambda_n)\,y^\dagger P'(\lambda_n)\psi},\qquad P(\lambda_n^*)y=0 .$$

The residue of $S$ contains $(W^\dagger\psi)(y^\dagger W)$. If $W^\dagger\psi=0$, it vanishes. Suppose instead that $W^\dagger\psi\ne0$ but $W^\dagger y=0$. Then $y$ is an eigenvector of $H$ with a real energy, so it also satisfies $P(\lambda_n)y=0$. Simplicity makes $y$ proportional to $\psi$, a contradiction. Coupled simple roots are therefore poles, except at $\lambda=\pm1$, where $1-\lambda^2$ cancels the singularity.

A two-site case shows the difference. In units of $t$ and with $e_0=0$, take $H_{11}=H_{22}=1.5$, $H_{12}=H_{21}=-1$ and every element of $W$ equal to $-0.6$. The vector $(1,-1)$ is decoupled and has energy $2.5$, hence $\lambda=-2$ and $-1/2$. At a distance $10^{-6}$ from $\lambda=-2$ the norm of $S$ is 1.8. At the same distance from the coupled roots it is at least $8.9\times10^4$.

## Completeness as an error check

A small residual shows that a root nearly satisfies (2), but not that the list is complete. The determinant of $S$ tests the whole list. Set $c=(1-\lambda^2)/t^2$. Since $S$ is $2\times2$, the overall sign in $S=-(1-cW^\dagger P^{-1}W)$ drops out of its determinant. The identity $\det(1-XY)=\det(1-YX)$ gives

$$\det S=\frac{\det(P-cWW^\dagger)}{\det P}.$$

The numerator matrix is

$$\lambda^2+\lambda B+1-\frac{\lambda^2+(1-\lambda^2)}{t^2}WW^\dagger=\lambda^2+\lambda B+A=Q(\lambda).$$

The eigenvalues of (3) give $\det Q(\lambda)=\prod_n(\lambda-\mu_n)$. Also $P(\lambda)=\lambda^2Q(1/\lambda)$, so $\det P(\lambda)=\prod_n(1-\lambda\mu_n)$. Therefore

$$\det S=\prod_{n=1}^{2N}\frac{\lambda-\mu_n}{1-\lambda\mu_n}.\tag{6}$$

Zeros must be kept here: each contributes a factor $\lambda$. A decoupled pair $\mu,1/\mu$ contributes unity, so (6) does not detect the loss of such a pair.

This was tested on a random complex five-site region with both leads coupled to every site. Direct wave matching at three points on the unit circle and one inside agreed with (6) to a relative error of $6.5\times10^{-15}$. There were ten finite roots, two of them bound.

On the real band write $\theta=ka$. The set $\{\mu_n\}$ is closed under conjugation, so $\mu_n$ may be replaced by $\mu_n^*$ throughout the denominator of (6). For one factor,

$$\frac{d}{d\theta}\arg\frac{\lambda-\mu}{1-\lambda\mu^*}=\frac{\lambda}{\lambda-\mu}+\frac{\mu^*}{\lambda^*-\mu^*}=\frac{1-|\mu|^2}{|\lambda-\mu|^2},$$

where $1-\lambda\mu^*=\lambda(\lambda^*-\mu^*)$ was used. Hence

$$\frac{d\arg\det S}{d\theta}=\sum_n\frac{1-|\mu_n|^2}{|e^{i\theta}-\mu_n|^2}.\tag{7}$$

Over a full circle a factor winds by $2\pi$ if $|\mu|<1$, since it has one zero inside, and by $-2\pi$ if $|\mu|>1$, since it then has one pole inside. The sum (7) is even in $\theta$. Half the circle therefore gives

$$\Delta\arg\det S=\pi[(2N-N_b)-N_b]=2\pi(N-N_b)$$

for $N_b$ bound states and no root on the unit circle. In the five-site case the accumulated phase was $3.000000$ times $2\pi$, as $N-N_b=5-2$ requires.

## Zeros and rounding errors

Suppose the region is a nearest-neighbour chain with $N\ge3$, and each lead couples with hopping $-t$ to its own end site. Then $A$ is diagonal, with zeros at the ends and ones elsewhere. The lowest term of $\det Q$ is

$$\mu^2\,\frac{(H_{11}-e_0)(H_{NN}-e_0)}{t^2}.$$

If both end energies differ from $e_0$, exactly two eigenvalues vanish and $2N-2$ remain.

If a lead site is included in the region, its diagonal element in $Q$ is $\mu^2$ and its coupling to the next site is $-\mu$. Eliminating it subtracts $\mu^2/\mu^2=1$ from the next diagonal element, which restores the original $A$ there. Thus $\det Q$ acquires only a factor $\mu^2$ for each padding site. The finite poles do not move, but the multiple zero can be defective, and rounding can then displace it far more than a simple eigenvalue. In a four-site chain padded at both ends, the largest spurious $|\mu|$ was $1.6\times10^{-8}$. A cutoff of $10^{-8}$ would have kept it as a false pole. That figure is for one padding site at each end, and the displacement grows quickly with more: in the same chain it is about $10^{-4}$ for two sites per end, $0.03$ for five and $0.4$ for twenty, so no fixed small cutoff is safe. Lead sites should be stripped from the region, or the known number of zeros used to set the cutoff.

For a simple eigenvalue with left vector $y$, a perturbation of $Q(\mu)\psi=0$, multiplied from the left by $y^\dagger$, gives to first order

$$\delta\mu=-\frac{y^\dagger(\mu\,\delta B+\delta A)\psi}{y^\dagger(2\mu+B)\psi}.\tag{8}$$

The term in $\delta\psi$ vanishes because $y^\dagger Q=0$. A small denominator signals an ill-conditioned pole, as when two poles nearly merge. The errors then propagate as

$$\delta\lambda=-\lambda^2\delta\mu,\qquad \delta E=t(\lambda^2-1)\delta\mu .$$

Poles far outside the unit circle lose absolute accuracy in $\lambda$. When $e_0=2t$, (1) also subtracts nearly equal numbers near $\lambda=1$. The equivalent form $E=-t(1-\lambda)^2/\lambda$ avoids subtracting two large energies.

The cost is that of a dense $2N\times2N$ eigenproblem, which grows as $N^3$.

## A double barrier

The example has two 3 nm barriers of height 0.25 eV around a 5 nm well, with effective mass $0.067\,m_e$ everywhere. Replacing the second derivative by a finite difference gives $e_0=2t$ and $t=\hbar^2/(2ma^2)$. At $a=0.25$ nm, $t=9.098$ eV and $N=12+20+12=44$. The barrier edges lie midway between sites. Two of the 88 eigenvalues vanish, leaving 86.

The lowest resonance has $\lambda=0.997497+0.094778i$. Its arithmetic is

$$|\lambda|^2=1.003983,\quad \lambda^{-1}=\lambda^*/|\lambda|^2=0.993540-0.094402i,$$

$$E=t(2-\lambda-\lambda^{-1})\simeq(81.55-3.42i)\ \text{meV}.$$

Thus $\Gamma=6.84$ meV and the lifetime is $\hbar/\Gamma=96$ fs. The next two resonances lie at 292 and 544 meV, above the barriers, with widths of 78 and 308 meV on this grid. The continuum width of the third resonance is 312 meV. These two upper levels are properties of the parabolic single-band model. In GaAs the band is strongly nonparabolic at such energies and the L valleys lie about 0.3 eV above the band edge, so they are not predictions for a real diode.

Two of the 86 roots are bound states above the lattice band, whose top is at $4t=36.4$ eV. To see their origin, put $\psi_j=(-1)^j\phi_j$ and $E=4t-E'$. The lattice equation becomes

$$E'\phi_j=(2t-V_j)\phi_j-t(\phi_{j+1}+\phi_{j-1}),$$

so barriers act as wells at the band top. These states belong to the grid, not to the continuum device.

### Discretization error

The lattice dispersion is

$$2t(1-\cos ka)=\frac{\hbar^2k^2}{2m}\left[1-\frac{(ka)^2}{12}+\cdots\right],$$

which suggests an error of order $a^2$. For steps of 0.5, 0.25 and 0.125 nm the ground energies are 80.985, 81.554 and 81.697 meV. The successive changes, 0.569 and 0.143 meV, have a ratio close to four. Eliminating the $a^2$ term gives $81.697+0.143/3=81.745$ meV.

The continuum supplies an independent value. With $k=\sqrt{2mE}/\hbar$, $q=\sqrt{2m(V-E)}/\hbar$, barrier width $b$ and well width $w$, the barrier solution that joins an outgoing wave $e^{ikx}$ at the outer edge $x_1$ is $\cosh q(x-x_1)+(ik/q)\sinh q(x-x_1)$. Matching its logarithmic derivative to the even solution $\cos kx$ in the well gives

$$-k\tan\frac{kw}{2}=q\,\frac{-\sinh qb+(ik/q)\cosh qb}{\cosh qb-(ik/q)\sinh qb}.$$

Its root is 81.745 meV with width 6.842 meV. The 0.25 nm grid is therefore 0.19 meV too low in energy, while its width is correct to about 0.001 meV.

### From the pole to transmission and decay

For a nearest-neighbour chain coupled at its ends, let the positive hopping magnitudes be $h_0,\dots,h_N$, including the two couplings. Then $w_L=-h_0e_1$ and $w_R=-h_Ne_N$, where $e_1$ and $e_N$ are unit vectors on the end sites. For $N\ge2$, the minor that determines $(P^{-1})_{N1}$ is triangular, with diagonal entries $-\lambda h_j/t$. Its sign $(-1)^{N-1}$ cancels the cofactor sign $(-1)^{N+1}$. Equation (5) gives

$$S_{RL}=\frac{(1-\lambda^2)\lambda^{N-1}C}{\prod_n(1-\lambda\mu_n)},\qquad C=\frac{\prod_{j=0}^Nh_j}{t^{N+1}},$$

$$T=|S_{RL}|^2=\frac{4C^2\sin^2ka}{\prod_n|1-\lambda\mu_n|^2}.\tag{9}$$

Here $C=1$. Near a narrow resonance one factor in (9) varies rapidly. Since $|1-\lambda\mu_n|=|\lambda_n-\lambda|/|\lambda_n|$, and $E-E_n$ is proportional to $\lambda-\lambda_n$ to first order, $T$ is a Lorentzian of full width $\Gamma$ when the other factors are nearly constant.

With 3 nm barriers the transmission peak on the 0.25 nm grid is at 81.77 meV (81.96 meV in the continuum), 0.22 meV above the pole energy, and its full width is 6.92 meV, 1.2% above $\Gamma$. With 5 nm barriers and the other settings fixed, the pole and peak energies agree to 0.004 meV, and both widths are 0.788 meV.

The pole also describes decay in time. On a 0.5 nm grid with 800 sites in each lead, the resonance vector restricted to the region was used as the initial state. Between two and four lifetimes, the probability in the region fell at 0.995 times the rate $\Gamma/\hbar$. With 1500 sites in each lead, enough that no wave returns from the far ends in this time, the factor is 0.997.

Multiplying (7) by $\hbar/(2t\sin ka)$, which is $\hbar\,d\theta/dE$, gives a summed delay of 395 fs at the resonance energy. The labels in (7) need care. The decaying pole has $\operatorname{Im}\mu_1<0$, far from $e^{i\theta}$ in the upper half-plane, and its own term is only 0.04 fs. This single term, which the program prints separately, is not the resonance contribution. The large term carries the label of the conjugate, $\mu_1^*$. With $\lambda_1=e^{i\theta_1+\eta}$, that term at $\theta=\theta_1$ is

$$\frac{1-e^{-2\eta}}{(1-e^{-\eta})^2}=\coth\frac{\eta}{2}\simeq\frac2\eta .$$

For small $\eta$, $\Gamma\simeq2\eta\,dE/d\theta$, so the resonance contributes $4\hbar/\Gamma\simeq385$ fs. All other terms supply about 10 fs.

## How far the device numbers can be trusted

The parameters are rough values in the regime of a GaAs/AlGaAs resonant-tunnelling diode. The width depends strongly on the assumption of a uniform mass: a barrier mass of $0.092\,m_e$ moves the resonance to 75.1 meV and reduces $\Gamma$ to 3.6 meV. An estimate that also lets the masses vary with energy, using rough gaps of 1.42 eV in the well and 1.8 eV in the barriers, gives 76.0 and 4.3 meV when the masses are evaluated at the real part of the pole energy. Using the full complex energy lowers the width to about 4.1 meV. Widening the original well by 0.25 nm, near one atomic monolayer, lowers the level by 4.5 meV. These changes far exceed the grid error, which places each of these levels about 0.2 meV too low. A rough mobility of 8000 cm²/Vs, typical of lightly doped GaAs (heavily doped leads have a value a few times lower and a correspondingly larger broadening), corresponds to a collision time $\tau$ of about 300 fs and a broadening scale $\hbar/\tau$ of about 2 meV, so coherent transport is a limited approximation at room temperature. There $k_BT=25.9$ meV is 3.8 times the original $\Gamma$, and a current calculation must include the thermal occupation of the leads. For a lead doping of $10^{18}$ cm$^{-3}$ the zero-temperature Fermi energy is 54 meV, below the flat-band resonance. A density of $10^{11}$ electrons per cm$^2$ in the well, treated as a sheet at its centre with equal and opposite fields on the two sides and relative permittivity 12.9, would produce a potential difference of about 3.9 mV between the well centre and the outer barrier edge.

Bias breaks the assumption of identical leads. Its effect can be found by iterating $E$ as an eigenvalue of $H+\Sigma_L(E)+\Sigma_R(E)$, with the outgoing Bloch factor chosen separately in each lead. For a linear drop of 81.6 mV across the 11 nm structure, or 0.074 MV/cm, the original uniform-mass model gives a level 40.2 meV above the left band edge, again about 0.2 meV below the continuum value, and a width of 7.2 meV. The level is 0.6 meV below the position expected from half the voltage drop alone. In this case the quadratic problem supplies a good starting value, while the biased pole itself must satisfy an equation with two different Bloch factors, which the iteration solves.

## Computed results

```
general region: N = 5, finite poles = 10, bound = 2
largest relative wave-equation residual = 1.1e-14
largest relative det S error from poles = 6.5e-15
bound-energy error against long chain = 2.3e-14 (model units)
det S phase over band / 2 pi = 3.000000
norm of S 1e-6 from decoupled eigenvalue = 1.765
smallest norm of S 1e-6 from coupled poles = 8.90e+04
padded region: largest spurious |mu| = 1.6e-08
one site, energy t: lambda = -0.618034, 1.618034
one site, energies / t = 2.236068, -2.236068
device: barriers 3.0 nm, well 5.0 nm, height 0.25 eV
device: mass 0.067 m_e, grid step 0.25 nm, hopping t = 9.09846 eV
device: N = 44, finite poles = 86
grid-artefact bound states above band = 2
lattice band top = 36.3939 eV
resonance 1: E = 81.554 meV, width = 6.841 meV
  lambda = 0.997497 + 0.094778 i
resonance 2: E = 291.562 meV, width = 77.605 meV
  lambda = 0.995719 + 0.180825 i
resonance 3: E = 544.262 meV, width = 308.205 meV
  lambda = 1.003596 + 0.253660 i
continuum resonance 1: E = 81.745 meV, width = 6.842 meV
continuum resonance 2: E = 291.872 meV, width = 78.362 meV
continuum resonance 3: E = 544.214 meV, width = 312.361 meV
ground resonance, step 0.5 nm: E = 80.985 meV, width = 6.838 meV
ground resonance, step 0.125 nm: E = 81.697 meV, width = 6.842 meV
shift 0.25 to 0.125 nm: E 0.1433 meV, width 0.0008 meV
ground lifetime hbar/width = 96.21 fs
simulated decay rate / pole rate, step 0.5 nm = 0.99543
transmission peak = 81.769 meV, height = 1.000000
transmission full width at half maximum = 6.920 meV
5 nm barriers, pole: E = 82.821 meV, width = 0.788 meV
5 nm barriers, peak = 82.8248 meV, full width = 0.7879 meV
summed delay at Re E = 395.21 fs, ground pole 0.04 fs
barrier mass 0.092 m_e: E = 75.050 meV, width = 3.614 meV
gaps for nonparabolicity: well 1.42 eV, barrier 1.8 eV
barrier mass and nonparabolicity: E = 76.004 meV, width = 4.264 meV
well wider by 0.25 nm: E = 77.017 meV, width = 6.024 meV
bias = 81.554 mV, field = 0.0741 MV/cm
under bias, from left band edge: E = 40.158 meV, width = 7.244 meV
bias shift beyond half drop = -0.619 meV
mobility 8000 cm2/Vs: collision time = 304.7 fs, broadening = 2.160 meV
kT at 300 K = 25.852 meV, kT/width = 3.779
lead doping 1e+18 cm^-3: Fermi energy at 0 K = 54.42 meV
well charge 1e+11 cm^-2, permittivity 12.9: potential = 3.86 mV
```
